# Why Xenon 5p Photoionization Branching Ratios Depart from Two: a program that tests the result

```python
"""Photoionization branching ratio of xenon 5p in a Dirac-Slater model.

Result under test: R = sigma(5p3/2)/sigma(5p1/2) obeys R/2 = K*B*F, where
K = effect of the different photoelectron kinetic energies,
B = effect of the different bound radial functions,
F = effect of the different d3/2 and d5/2 continuum waves.
P, Q: large and small radial components; kappa: Dirac quantum number;
S: dipole strength per electron and unit energy. Hartree atomic units.
The exchange is Slater's, with a -1/r Latter tail; orbitals are frozen.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh
from scipy.special import lambertw
from sympy import Rational, pi as sym_pi
from sympy.physics.wigner import clebsch_gordan, gaunt, wigner_3j

C = 1 / constants.fine_structure
BOHR = constants.physical_constants["Bohr radius"][0]
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
Z = 54
MASS_NUMBER = 131
R_NUC = 1.2e-15 * MASS_NUMBER ** (1 / 3) / BOHR
R_BOX = 40.0
SHELLS = {-1: 5, 1: 4, -2: 4, 2: 2, -3: 2}   # number of filled shells
FINAL = (-1, 2, -3)                          # s1/2, d3/2, d5/2


def mapped_grid(start, stop, slope, count):
    """Points uniform in x = ln r + slope*r, and the step in x."""
    x = np.linspace(np.log(start) + slope * start,
                    np.log(stop) + slope * stop, count)
    r = lambertw(slope * np.exp(x)).real / slope
    return np.minimum(r, stop), x[1] - x[0]


# Spline basis and Gauss quadrature for bound and box states
DEG = 7
breaks = np.r_[0.0, mapped_grid(R_NUC, R_BOX, 0.5, 91)[0]]
breaks[-1] = R_BOX
KNOTS = np.r_[[0.0] * DEG, breaks, [R_BOX] * DEG]
NSPL = len(KNOTS) - DEG - 1
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(breaks) / 2
RQ = (breaks[:-1, None] + half[:, None] * (gx + 1)).ravel()
WQ = (half[:, None] * gw).ravel()
all_splines = BSpline(KNOTS, np.eye(NSPL), DEG)
BQ = all_splines(RQ)
DBQ = all_splines.derivative()(RQ)
STIFF = (DBQ * WQ[:, None]).T @ DBQ

# Finer grid for continuum waves; every second point carries the solution
RF, HF = mapped_grid(R_NUC / 50, R_BOX, 1.0, 5801)
JF = 1 / (1 / RF + 1.0)
RC, JC, HC = RF[::2], JF[::2], 2 * HF
WC = HC * JC


def nuclear(r, charge):
    inside = -charge * (3 - (r / R_NUC) ** 2) / (2 * R_NUC)
    return np.where(r < R_NUC, inside, -charge / r)


def make_basis(kappa):
    """Large functions u and kinetically balanced small functions g."""
    l = kappa if kappa > 0 else -kappa - 1
    keep = slice(l + 1, NSPL - 1)
    u = BQ[:, keep]
    g = DBQ[:, keep] + kappa * u / RQ[:, None]
    su = 1 / np.sqrt(WQ @ u**2)
    sg = 1 / np.sqrt(WQ @ g**2)
    coupling = (g * su * WQ[:, None]).T @ (g * sg)
    u, g = u * su, g * sg
    n = u.shape[1]
    overlap = np.zeros((2 * n, 2 * n))
    overlap[:n, :n] = (u * WQ[:, None]).T @ u
    overlap[n:, n:] = (g * WQ[:, None]).T @ g
    return keep, u, g, su, sg, coupling, overlap


BASIS = {kappa: make_basis(kappa) for kappa in SHELLS}


def solve(kappa, potential, c, count):
    """Lowest positive-branch states: energies, P and Q, coefficients."""
    keep, u, g, su, sg, coupling, overlap = BASIS[kappa]
    n = u.shape[1]
    wv = (WQ * potential)[:, None]
    h = np.zeros((2 * n, 2 * n))
    h[:n, :n] = (u * wv).T @ u
    h[:n, n:] = c * coupling
    h[n:, :n] = c * coupling.T
    h[n:, n:] = (g * wv).T @ g - 2 * c**2 * overlap[n:, n:]
    energy, x = eigh(h, overlap, subset_by_index=[n, n + count - 1])
    cp = np.zeros((NSPL, count))
    cs = np.zeros((NSPL, count))
    cp[keep] = su[:, None] * x[:n]
    cs[keep] = sg[:, None] * x[n:]
    return energy, u @ x[:n], g @ x[n:], cp, cs


def evaluate(kappa, cp, cs, r):
    """P and Q at arbitrary radii; zero outside the box."""
    p = BSpline(KNOTS, cp, DEG, extrapolate=False)(r)
    small = BSpline(KNOTS, cs, DEG, extrapolate=False)
    factor = (kappa / r).reshape((-1,) + (1,) * (cs.ndim - 1))
    q = small.derivative()(r) + factor * small(r)
    return np.nan_to_num(p), np.nan_to_num(q)


def slater_potential(r, radial_density, hartree_times_r):
    density = radial_density / (4 * np.pi * r**2)
    v = (nuclear(r, Z) + hartree_times_r / r
         - 1.5 * (3 * density / np.pi) ** (1 / 3))
    return np.where(r > 1, np.minimum(v, -1 / r), v)


def self_consistent(c, potential):
    for _ in range(150):
        states = {k: solve(k, potential, c, n) for k, n in SHELLS.items()}
        rho = sum(2 * abs(k) * (s[1]**2 + s[2]**2).sum(axis=1)
                  for k, s in states.items())
        yc = np.zeros(NSPL)
        yc[1:-1] = np.linalg.solve(STIFF[1:-1, 1:-1],
                                   BQ[:, 1:-1].T @ (WQ * rho / RQ))
        new = slater_potential(RQ, rho, Z * RQ / R_BOX + BQ @ yc)
        change = np.max(np.abs(RQ * (new - potential)))
        if change < 1e-6:
            break
        potential = potential + 0.4 * (new - potential)
    assert change < 1e-6
    rho_f = np.zeros_like(RF)
    for k, s in states.items():
        p, q = evaluate(k, s[3], s[4], RF)
        rho_f += 2 * abs(k) * (p**2 + q**2).sum(axis=1)
    y_f = Z * RF / R_BOX + BSpline(KNOTS, yc, DEG)(RF)
    return states, potential, slater_potential(RF, rho_f, y_f), rho_f, y_f


def continuum(energies, kappa, potential, c):
    """Waves normalized per unit energy in a potential with tail -1/r."""
    e = np.asarray(energies, dtype=float)
    a = np.zeros((len(RF), len(e), 2, 2))
    local = (e[None, :] - potential[:, None]) / c
    a[:, :, 0, 0] = (-kappa * JF / RF)[:, None]
    a[:, :, 1, 1] = (kappa * JF / RF)[:, None]
    a[:, :, 0, 1] = JF[:, None] * (2 * c + local)
    a[:, :, 1, 0] = -JF[:, None] * local
    one = np.eye(2)
    k1, mid, end = a[:-2:2], a[1:-1:2], a[2::2]
    k2 = mid @ (one + HC / 2 * k1)
    k3 = mid @ (one + HC / 2 * k2)
    k4 = end @ (one + HC * k3)
    step = one + HC / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    l = kappa if kappa > 0 else -kappa - 1
    r0 = RF[0]
    wave = np.zeros((len(RC), len(e), 2, 1))
    wave[0, :, 0, 0] = r0 ** (l + 1)
    if kappa < 0:
        wave[0, :, 1, 0] = -local[0] * r0 ** (l + 2) / (2 * l + 3)
    else:
        wave[0, :, 1, 0] = (2 * l + 1) * r0**l / (2 * c + local[0])
    for i in range(len(step)):
        wave[i + 1] = step[i] @ wave[i]
    p, q = wave[:, :, 0, 0], wave[:, :, 1, 0]
    # Phase-amplitude normalization in the Coulomb tail
    r = RC[-1]
    kinetic = e + 1 / r
    mass_term = 2 * c + kinetic / c
    centrifugal = kappa * (kappa + 1)
    f = kinetic * (2 + kinetic / c**2) - centrifugal / r**2
    f1 = -2 / r**2 + 2 * centrifugal / r**3
    f2 = 4 / r**3 - 6 * centrifugal / r**4
    zeta = np.sqrt(f - f2 / (4 * f) + 5 * f1**2 / (16 * f**2))
    u = p[-1] / np.sqrt(mass_term)
    du = (-kappa * p[-1] / r + mass_term * q[-1]) / np.sqrt(mass_term)
    du = du + f1 / (4 * zeta**2) * u
    norm = np.sqrt(np.pi * c * (zeta * u**2 + du**2 / zeta))
    return p / norm, q / norm


def dipole(orbital, wave):
    return (WC * RC * orbital[0]) @ wave[0] + (WC * RC * orbital[1]) @ wave[1]


def angular_weight(l, j, lf, jf):
    """Explicit spinor sum for the squared dipole coupling."""
    spin, m, total = Rational(1, 2), Rational(1, 2), 0
    for q in (-1, 0, 1):
        mf = m + q
        if abs(mf) > jf:
            continue
        amplitude = 0
        for s in (spin, -spin):
            ml, mlf = int(m - s), int(mf - s)
            if abs(ml) > l or abs(mlf) > lf:
                continue
            sign = -1 if mlf % 2 else 1
            amplitude += (sign * clebsch_gordan(l, spin, j, ml, s, m)
                          * clebsch_gordan(lf, spin, jf, mlf, s, mf)
                          * gaunt(lf, 1, l, -mlf, q, ml))
        total += 4 * sym_pi / 3 * amplitude**2
    formula = (2 * jf + 1) * wigner_3j(j, 1, jf, spin, 0, -spin) ** 2
    assert abs(float(total) - float(formula)) < 1e-12
    return float(total)


H1, H3, H5 = Rational(1, 2), Rational(3, 2), Rational(5, 2)
W3 = np.array([angular_weight(1, H3, 0, H1), angular_weight(1, H3, 2, H3),
               angular_weight(1, H3, 2, H5)])
W1 = np.array([angular_weight(1, H1, 0, H1),
               angular_weight(1, H1, 2, H3), 0.0])
assert np.allclose([W3.sum(), W1.sum()], 1)

# Bound solver against point-nucleus hydrogenic energies; the tolerance
# leaves room for the finite nucleus.
for kappa in (1, -2):
    gamma = np.sqrt(kappa**2 - (Z / C) ** 2)
    exact = C**2 * (1 / np.sqrt(1 + (Z / C / (2 - abs(kappa) + gamma))**2) - 1)
    found = solve(kappa, nuclear(RQ, Z), C, 2)[0][0]
    assert abs(found / exact - 1) < 1e-5

# Continuum normalization against the closed hydrogen 1s cross section
test_e = np.array([0.2, 0.5, 1.5])
p_h = 2 * RC * np.exp(-RC)
hydrogen = (p_h, -p_h / (2 * C))
strength_h = sum(
    angular_weight(0, H1, 1, jf)
    * dipole(hydrogen, continuum(test_e, k, nuclear(RF, 1), C))**2
    for k, jf in ((1, H1), (-2, H3)))
numeric_h = 4 * np.pi**2 / (3 * C) * (test_e + 0.5) * strength_h
eta = 1 / np.sqrt(2 * test_e)
closed_h = (512 * np.pi**2 / (3 * C) * (0.5 / (test_e + 0.5))**4
            * np.exp(-4 * eta * np.arctan(1 / eta))
            / (1 - np.exp(-2 * np.pi * eta)))
hydrogen_error = np.max(np.abs(numeric_h / closed_h - 1))
assert hydrogen_error < 1e-3

# Self-consistent xenon
screen = 1 / (1 + 2.5 * RQ) ** 2
start = nuclear(RQ, Z) * screen - (1 - screen) / RQ
states, v_q, v_f, rho_f, y_f = self_consistent(C, start)

# Hartree potential by direct radial integration
def running_integral(values):
    return np.r_[0, np.cumsum((values[1:] + values[:-1]) / 2)] * HF

charge = running_integral(rho_f * JF)
outer = running_integral(rho_f * JF / RF)
assert abs(charge[-1] - Z) < 1e-3
assert np.max(np.abs(charge + RF * (outer[-1] - outer) - y_f)) < 2e-3


def five_p(all_states, kappa, r=RC):
    s = all_states[kappa]
    return evaluate(kappa, s[3][:, 3], s[4][:, 3], r)


ion1, ion3 = -states[1][0][3], -states[-2][0][3]
orb1, orb3 = five_p(states, 1), five_p(states, -2)
mean1, mean3 = [np.sum(WC * RC * (o[0]**2 + o[1]**2)) for o in (orb1, orb3)]
near1, near3 = [np.sum((WC * (o[0]**2 + o[1]**2))[RC < 0.1])
                for o in (orb1, orb3)]
scale = mean1 / mean3
assert ion1 > ion3 and scale < 1
shrunk = tuple(x / np.sqrt(scale) for x in five_p(states, -2, RC / scale))
assert abs(np.sum(WC * RC * (shrunk[0]**2 + shrunk[1]**2)) - mean1) < 1e-4

# Strengths at both kinetic energies and around their midpoint
photon = np.array([0.7, 0.8, 1.0, 1.5, 2.0, 3.0, 5.0, 10.0])
n_ph = len(photon)
e1, e3 = photon - ion1, photon - ion3
middle, delta = (e1 + e3) / 2, 0.005
energies = np.r_[e1, e3, middle - delta, middle + delta]
waves = [continuum(energies, k, v_f, C) for k in FINAL]
d1, d3, d_shrunk = [np.array([dipole(o, w) for w in waves])
                    for o in (orb1, orb3, shrunk)]
s33, s31, s11 = W3 @ d3**2, W3 @ d1**2, W1 @ d1**2
s3_shrunk = W3 @ d_shrunk**2
at1, at3 = slice(0, n_ph), slice(n_ph, 2 * n_ph)
sigma3 = 4 * 4 * np.pi**2 / (3 * C) * photon * s33[at3]
sigma1 = 2 * 4 * np.pi**2 / (3 * C) * photon * s11[at1]
ratio = sigma3 / sigma1
k_factor = s33[at3] / s33[at1]
b_factor = s33[at1] / s31[at1]
f_factor = s31[at1] / s11[at1]
b_shrunk = s33[at1] / s3_shrunk[at1]
k_other = s11[at3] / s11[at1]

# Offset factor against the local logarithmic slope
slope = np.log(s33[3 * n_ph:] / s33[2 * n_ph:3 * n_ph]) / (2 * delta)
slope_error = np.max(np.abs(np.log(k_factor) - slope * (ion1 - ion3)))
assert slope_error < 2e-3

# Length form against velocity form for all allowed channels
gauge_error = 0.0
for orbital, ki, ion, length in ((orb3, -2, ion3, d3), (orb1, 1, ion1, d1)):
    for i, kf in enumerate(FINAL):
        if ki == 1 and kf == -3:
            continue
        pf, qf = waves[i]
        qp = (WC * orbital[0]) @ qf
        pq = (WC * orbital[1]) @ pf
        velocity = C * (qp - pq + (kf - ki) * (qp + pq)) / (energies + ion)
        error = np.abs(velocity - length[i])
        assert np.all(error < 2e-3 * np.abs(length[i]) + 1e-4)
        gauge_error = max(gauge_error, error.max())

# Continuum strength against discrete states in a finite box
box_e, box_p, box_q = solve(-3, v_q, C, 60)[:3]
chosen = np.where((box_e > 0.4) & (box_e < 1.2))[0]
p5, q5 = states[-2][1][:, 3], states[-2][2][:, 3]
box_d = (WQ * RQ * p5) @ box_p + (WQ * RQ * q5) @ box_q
box_s = box_d[chosen]**2 * 2 / (box_e[chosen + 1] - box_e[chosen - 1])
direct_s = dipole(orb3, continuum(box_e[chosen], -3, v_f, C))**2
box_error = np.max(np.abs(box_s - direct_s)) / direct_s.max()
assert len(chosen) > 3 and box_error < 0.01

# Kinetic energies at which the d amplitudes change sign
scan = np.geomspace(0.1, 10, 45)
scan_d3 = continuum(scan, 2, v_f, C)
scan_d5 = continuum(scan, -3, v_f, C)

def first_zero(orbital, wave):
    roots = CubicSpline(scan, dipole(orbital, wave)).roots(extrapolate=False)
    return roots[0] if len(roots) else np.nan

zeros = [first_zero(orb3, scan_d5), first_zero(orb1, scan_d5),
         first_zero(shrunk, scan_d5), first_zero(orb1, scan_d3)]

# Whole model again with a larger speed of light: R must approach 2
c_large = 10 * C
weak, _, weak_v, _, _ = self_consistent(c_large, v_q)
weak_s = []
for kappa, weight in ((-2, W3), (1, W1)):
    e_weak = photon + weak[kappa][0][3]
    orbital = five_p(weak, kappa)
    d_weak = np.array([dipole(orbital, continuum(e_weak, k, weak_v, c_large))
                       for k in FINAL])
    weak_s.append(weight @ d_weak**2)
weak_ratio = 2 * weak_s[0] / weak_s[1]
weak_error = np.max(np.abs(weak_ratio / 2 - 1))
assert weak_error < 0.02

print(f"speed of light: {C:.4f} a.u.")
print(f"nuclear charge: {Z}; mass number in radius law: {MASS_NUMBER}")
print(f"nuclear radius: {R_NUC:.4e} bohr")
print(f"5p3/2 ionization energy: {ion3:.5f} hartree")
print(f"5p1/2 ionization energy: {ion1:.5f} hartree")
print(f"kinetic-energy offset: {ion1 - ion3:.5f} hartree")
print(f"same offset: {(ion1 - ion3) * HARTREE_EV:.3f} eV")
print(f"mean radius 5p3/2: {mean3:.4f} bohr")
print(f"mean radius 5p1/2: {mean1:.4f} bohr")
print(f"mean-radius ratio 1/2 to 3/2: {scale:.4f}")
print(f"probability inside 0.1 bohr, 5p3/2: {near3:.4e}")
print(f"probability inside 0.1 bohr, 5p1/2: {near1:.4e}")
print(f"inside probability ratio 3/2 to 1/2: {near3 / near1:.4f}")
print("angular weights to s1/2, d3/2, d5/2:")
print("  from p3/2:", " ".join(f"{x:.5f}" for x in W3))
print("  from p1/2:", " ".join(f"{x:.5f}" for x in W1))
print("photon (hartree), sigma3/2, sigma1/2 (bohr^2), R:")
for row in zip(photon, sigma3, sigma1, ratio):
    print("  {:5.1f} {:10.5f} {:10.5f} {:8.4f}".format(*row))
print("photon (hartree), K, B, F, B from uniform shrinking, K other order:")
for row in zip(photon, k_factor, b_factor, f_factor, b_shrunk, k_other):
    print("  {:5.1f} {:7.4f} {:7.4f} {:7.4f} {:7.4f} {:7.4f}".format(*row))
print("first zero of d amplitude, kinetic energy (hartree):")
for label, value in zip(("p3/2 orbital, d5/2 wave", "p1/2 orbital, d5/2 wave",
                         "shrunk p3/2, d5/2 wave", "p1/2 orbital, d3/2 wave"),
                        zeros):
    print(f"  {label}: {value:.3f}")
print(f"hydrogen check, largest relative error: {hydrogen_error:.1e}")
print(f"length-velocity, largest difference: {gauge_error:.1e} a.u.")
print(f"box check, error relative to largest strength: {box_error:.1e}")
print(f"slope rule, largest error in ln K: {slope_error:.1e}")
print(f"10 times larger c, largest |R/2-1|: {weak_error:.1e}")
print("every check passed")
```

Output:

```
speed of light: 137.0360 a.u.
nuclear charge: 54; mass number in radius law: 131
nuclear radius: 1.1517e-04 bohr
5p3/2 ionization energy: 0.40257 hartree
5p1/2 ionization energy: 0.45448 hartree
kinetic-energy offset: 0.05191 hartree
same offset: 1.413 eV
mean radius 5p3/2: 2.2521 bohr
mean radius 5p1/2: 2.1338 bohr
mean-radius ratio 1/2 to 3/2: 0.9475
probability inside 0.1 bohr, 5p3/2: 1.4763e-03
probability inside 0.1 bohr, 5p1/2: 1.5644e-03
inside probability ratio 3/2 to 1/2: 0.9436
angular weights to s1/2, d3/2, d5/2:
  from p3/2: 0.33333 0.06667 0.60000
  from p1/2: 0.33333 0.66667 0.00000
photon (hartree), sigma3/2, sigma1/2 (bohr^2), R:
    0.7    0.50343    0.37181   1.3540
    0.8    0.29727    0.21913   1.3566
    1.0    0.12711    0.09322   1.3636
    1.5    0.03077    0.02190   1.4048
    2.0    0.01298    0.00839   1.5468
    3.0    0.00569    0.00280   2.0328
    5.0    0.00315    0.00130   2.4334
   10.0    0.00158    0.00068   2.3193
photon (hartree), K, B, F, B from uniform shrinking, K other order:
    0.7  0.6816  0.9555  1.0395  0.9954  0.7008
    0.8  0.7185  0.8988  1.0503  0.9481  0.7348
    1.0  0.7772  0.8254  1.0628  0.8821  0.7881
    1.5  0.8597  0.7586  1.0771  0.8063  0.8600
    2.0  0.9073  0.7939  1.0736  0.8270  0.8988
    3.0  0.9576  1.0434  1.0172  1.1047  0.9484
    5.0  0.9794  1.3211  0.9404  1.5185  0.9788
   10.0  0.9891  1.2555  0.9338  1.5658  0.9898
first zero of d amplitude, kinetic energy (hartree):
  p3/2 orbital, d5/2 wave: 2.133
  p1/2 orbital, d5/2 wave: 2.942
  shrunk p3/2, d5/2 wave: 3.335
  p1/2 orbital, d3/2 wave: 2.706
hydrogen check, largest relative error: 2.3e-04
length-velocity, largest difference: 8.8e-07 a.u.
box check, error relative to largest strength: 7.2e-05
slope rule, largest error in ln K: 1.0e-04
10 times larger c, largest |R/2-1|: 3.8e-03
every check passed
```
